# Lewis and Aboav–Weaire laws for the impingement structure of a crystallised silicon film

## Statement

Consider a planar structure of bounded grains without holes, with no free edge and with three grains at every corner. A grain with $n$ sides has neighbours whose mean side number, averaged over all $n$-sided grains, is $m(n)$. Angle brackets are averages over grains, and $\mu_2=\langle (n-6)^2\rangle$ is the variance of the side number. Then

$$\langle n\rangle = 6, \qquad \langle n\,m(n)\rangle=\langle n^2\rangle = 36+\mu_2 . \tag{1}$$

The second relation is the Weaire sum rule. It holds whether or not $m(n)$ follows a simple law.

If $n\,m(n)$ is linear in $n$, the sum rule fixes one of the two constants of the line. With $6-a$ written for the slope, the Aboav–Weaire law is

$$n\,m(n)=(6-a)\,n+6a+\mu_2, \qquad m(n)=6-a+\frac{6a+\mu_2}{n}. \tag{2}$$

The parameter $a$ stays free.

If the mean area $\langle A_n\rangle$ of the $n$-sided grains is linear in $n$, the mean area $\langle A\rangle$ of all grains fixes one constant in the same way. The Lewis law is

$$\langle A_n\rangle=\langle A\rangle\,[\,1+\lambda\,(n-6)\,]. \tag{3}$$

The parameter $\lambda$ stays free. For $\lambda\neq 0$ the line reaches zero area at

$$n_0=6-\frac1\lambda , \qquad\text{so that}\qquad \langle A_n\rangle=\langle A\rangle\,\frac{n-n_0}{6-n_0}. \tag{4}$$

## The film and the conventions

The model is an amorphous silicon film on a flat substrate. All nuclei are present at time zero and sit at the film–substrate interface. Every grain grows into the amorphous film with the same speed $v$ in all directions, no further nuclei form, and boundaries stay where two grains have met.

A point at height $z$ and lateral position $\mathbf r$ can be reached from the nucleus at $\mathbf r_k$ at the time $\sqrt{|\mathbf r-\mathbf r_k|^2+z^2}/v$. This time is shortest for the nucleus with the smallest lateral distance, whatever the height. Each point of the straight line from that nucleus to the point has the same nearest nucleus, so no other grain blocks the way. The grains are therefore upright columns, and their cross-sections are the Voronoi cells of the nuclei: each cell holds the points nearer to its own nucleus than to any other.

The nuclei, called seeds below, form a Poisson process. Given their number $N$ in a square of side $L$, their positions are independent and uniform. The square is repeated periodically, so the structure has no free edge. Sums run over the $N$ cells of one period. Averages may also be pooled over many periods with different seed positions, because relations between sums add up.

Each side of a cell has one cell across it. The neighbour mean of cell $i$ is the average of the side numbers across its $n_i$ sides and is called $m_i$. The class value $m(n)$ is the average of $m_i$ over the cells with $n_i=n$. With $p_n$ for the fraction of $n$-sided cells,

$$\frac1N\sum_i n_i m_i=\sum_n p_n\,n\,m(n)=\langle n\,m(n)\rangle .$$

A corner of the Voronoi pattern is the centre of a circle that passes through the seeds of the cells meeting there and has no seed inside. Four seeds on one such circle would require an equation between their coordinates, which has probability zero for independent uniform positions. One case needs a separate argument: the four copies of a single seed at the corners of a period square do lie on a circle. That circle encloses a copy of every other seed, so for $N\ge2$ it gives no corner. Hence three cells meet at each corner with probability one.

## First derivation: counting corners, sides and contacts

**Mean side number.** Let one period hold $V$ corners, $E$ sides and $N$ cells. The Voronoi cells of the periodic seeds are bounded convex polygons and so have no holes. A periodic square is a torus, and for its division into bounded cells without holes Euler's theorem reads

$$V-E+N=0 .$$

Three sides end at each corner and each side has two ends, so $V=2E/3$. Inserting this gives $E=3N$. Each side borders a cell on both of its flanks, so

$$\sum_i n_i=2E=6N ,$$

which is $\langle n\rangle=6$.

**Sum rule.** The product $n_i m_i$ is the sum of the side numbers found across the sides of cell $i$. Adding over all cells gives

$$\sum_i n_i m_i=\sum_i\ \sum_{j\ \text{across a side of}\ i} n_j .$$

Now collect the terms by the cell $j$ whose side number is read. Cell $j$ is seen once through each of its own $n_j$ sides, and each time it contributes $n_j$. Its total contribution is $n_j^2$, and therefore

$$\sum_i n_i m_i=\sum_j n_j^2 .$$

Division by $N$ gives $\langle n\,m(n)\rangle=\langle n^2\rangle$. Since $\langle n\rangle=6$, the variance is $\mu_2=\langle n^2\rangle-36$, and (1) is complete.

**Aboav–Weaire law.** Let $n\,m(n)=u\,n+w$ for all classes present. Averaging over cells gives $6u+w=36+\mu_2$. With $u=6-a$,

$$w=36+\mu_2-6(6-a)=6a+\mu_2 ,$$

which is (2).

**Lewis law.** Let $\langle A_n\rangle=\alpha+\beta n$ for all classes present. The class areas, weighted with $p_n$, add up to the mean area, so $\langle A\rangle=\alpha+6\beta$. Eliminating $\alpha$ gives

$$\langle A_n\rangle=\langle A\rangle+\beta\,(n-6).$$

With $\beta=\lambda\langle A\rangle$ this is (3). Setting the bracket in (3) to zero gives $n_0=6-1/\lambda$. Inserting $\lambda=1/(6-n_0)$ back into (3) gives (4).

## Second derivation: moving the seeds from a honeycomb

This route uses neither Euler's theorem nor a regrouping of the double sum. It starts from a pattern in which every cell has six sides and follows the sums while the seeds move to their random places.

**Start.** Let $N$ be even and at least 4. Place $N/2$ equally spaced seeds in each of two rows that are $L/2$ apart, with one row shifted by half a seed spacing. The seeds then form a lattice that is not rectangular, and the Voronoi cell of such a planar lattice is a hexagon. At the start $n_i=6$ and $m_i=6$ for each cell, so

$$\sum_i n_i=6N,\qquad \sum_i n_im_i=36N=\sum_i n_i^2 . \tag{5}$$

**Path.** Move the seeds continuously to their final positions, with all periodic copies moving along. Two seeds coincide only if two equations hold. Five seeds on one empty circle also require two equations. A path has one parameter, and a small shift of it avoids every condition that consists of two independent equations. What remains are separate instants at which four seeds lie on one empty circle. At such an instant one side has shrunk to zero length. Afterwards either the old contact returns or the contact has changed: cells $a$ and $b$, which shared the side, are separated, and cells $c$ and $d$, which lay at its two ends, share a new side.

**Four different cells.** To keep the four cells apart, count on a block of $2\times2$ periods, which multiplies each sum by four. The copies of any one seed form a square lattice of spacing $L$, so an empty circle has a diameter of at most $\sqrt2\,L$. Two seeds that are copies of each other in the block pattern are at least $2L$ apart and cannot both lie on it. The four cells are therefore different cells of the block. The exchange takes place at four equivalent spots of the block, and these can be carried out one after another.

**One exchange.** Let $n_a,n_b,n_c,n_d$ be the side numbers before the exchange. Cells $a$ and $b$ lose one side each, and $c$ and $d$ gain one each, so $\sum_i n_i$ is unchanged. The sum $\sum_i n_im_i$ changes by four contributions:

- The lost contact removes $n_b$ from the neighbour sum of $a$, and $n_a$ from that of $b$: $-(n_a+n_b)$.
- The remaining neighbours of $a$ and $b$ see cells with one side fewer: $-(n_a-1)-(n_b-1)$.
- The old neighbours of $c$ and $d$ see cells with one side more: $+n_c+n_d$.
- The new contact adds the new side numbers of $c$ and $d$: $+(n_c+1)+(n_d+1)$.

Together,

$$\Delta\sum_i n_im_i=2\,(n_c+n_d-n_a-n_b)+4 .$$

The sum of squares changes by

$$\Delta\sum_i n_i^2=(1-2n_a)+(1-2n_b)+(1+2n_c)+(1+2n_d),$$

which is the same amount. The difference $\sum_i n_im_i-\sum_i n_i^2$ thus keeps its starting value, and by (5) this value is zero. The sum $\sum_i n_i$ keeps the value $6N$ per period. Both parts of (1) hold at the end of the path.

**The two lines.** For any linear function $g(n)=u\,n+w$, the sum $\sum_i g(n_i)$ is unchanged by each exchange, because $\sum_i n_i$ is. It keeps its honeycomb value $N g(6)$. The average of a linear function over the final structure is therefore its value at $n=6$.

Suppose that $n\,m(n)$ in the final structure is such a function with slope $6-a$. Its value at $n=6$ is then its average $36+\mu_2$, and

$$n\,m(n)=36+\mu_2+(6-a)(n-6)=(6-a)\,n+6a+\mu_2 .$$

Suppose that $\langle A_n\rangle$ in the final structure is such a function with slope $\lambda\langle A\rangle$. Its value at $n=6$ is then its average $\langle A\rangle=L^2/N$, and (3) follows. The zero of this line is again $n_0=6-1/\lambda$.

## What each route assumes

| | Counting | Moving seeds |
|---|---|---|
| Structure | any periodic pattern of bounded cells without holes, with three cells at each corner | periodic Voronoi pattern with three cells at each corner |
| Number of cells | any $N$ for which such a pattern exists | $N$ even and at least 4 |
| Source of $\langle n\rangle=6$ | Euler's theorem on the torus | honeycomb start and conserved side total |
| Source of the sum rule | each cell is seen once through each of its sides | equal changes of both sums in each exchange |
| For (2) | $n\,m(n)$ linear over the classes present | the same |
| For (3) | $\langle A_n\rangle$ linear over the classes present | the same |

The counting route does not use the shape of the boundaries, so curved boundaries are admitted. Neither route uses the Poisson statistics beyond the absence of four seeds on an empty circle. Neither route derives the two linear laws, nor the values of $a$ and $\lambda$.

## The sum rule does not imply linearity

A small periodic pattern shows that linearity is a separate premise. Label 16 cells of a periodic honeycomb from 0 to 15 so that the neighbours of cell $i$ are $i\pm1$, $i\pm3$ and $i\pm4$, counted modulo 16. Carry out three exchanges:

1. Separate 0 and 4, and join 1 and 3.
2. Separate 5 and 9, and join 6 and 8.
3. Separate 3 and 7, and join 4 and 6.

Cells 0, 5, 7 and 9 then have five sides, cells 1 and 8 have seven, cell 6 has eight, and the others have six. The variance is $\mu_2=$ 0.625. The class values are:

| $n$ | $n\,m(n)$ |
|---|---|
| 5 | 32.75 |
| 6 | 36.44 |
| 7 | 40.50 |
| 8 | 46.00 |

The step from 7 to 8 sides is larger than the step from 6 to 7, so the values do not lie on a line. Their average over the 16 cells is still $36+\mu_2$.

## Meaning of the parameters

**Six-sided grains.** At $n=6$ the parameter $a$ drops out of (2):

$$m(6)=6+\frac{\mu_2}{6}.$$

This is also the mean side number of a cell met across a randomly chosen side. Such a choice meets an $n$-sided cell with probability $n\,p_n/6$, and the mean is $\langle n^2\rangle/6$.

**Sign of the trend.** By (2), $m(n)$ falls with rising $n$ if $6a+\mu_2>0$. If $m(n)$ is the same for all classes, then $a=-\mu_2/6$. The value $a=0$ thus does not mean that the neighbour mean is independent of $n$ when $\mu_2>0$.

**Correlation across a side.** Let $\delta=n-6$ and $\delta'=n'-6$ belong to the two cells at a randomly chosen side. Equation (2) can be written as

$$n\,[m(n)-6]=\mu_2-a\,(n-6).$$

Weighting with $n\,p_n/6$ gives

$$\overline{\delta\,\delta'}=\frac16\,\big\langle (n-6)\,[\mu_2-a(n-6)]\big\rangle=-\frac{a\,\mu_2}{6}. \tag{6}$$

The mean of $\delta$ over sides is $\mu_2/6$, so the covariance of the two side numbers is $-a\mu_2/6-\mu_2^2/36$. It vanishes at $a=-\mu_2/6$, in agreement with the case of constant $m(n)$.

**Lewis slope.** Multiplying (3) by $n-6$ and averaging gives, for $\mu_2>0$,

$$\lambda=\frac{\langle A\,(n-6)\rangle}{\langle A\rangle\,\mu_2}. \tag{7}$$

Areas are positive. If the smallest side number present is $n_{\min}<6$, then (3) requires $\lambda<1/(6-n_{\min})$. For positive $\lambda$ this says that $n_0$ lies below $n_{\min}$. A structure with three-sided grains that obeys (3) must have $\lambda<1/3$.

## A model film in numbers

The film has an assumed density of 4 × 10⁸ nuclei per cm². The mean grain area is the inverse density, 2.50 × 10⁵ nm², which is the area of a square of side 500 nm. The class fractions $p_n$ in the table are assumed as well, together with $a=$ 0.7 and $\lambda=$ 0.22. They are parameters of the model and are not calculated from the seed statistics.

The fractions add up to one and give $\langle n\rangle=6$, with the variance $\mu_2=$ 1.778. Equations (2) and (3) then give the other two columns.

| $n$ | $p_n$ | $m(n)$ | $\langle A_n\rangle/\langle A\rangle$ |
|---|---|---|---|
| 3 | 0.011 | 7.29 | 0.340 |
| 4 | 0.107 | 6.79 | 0.560 |
| 5 | 0.260 | 6.50 | 0.780 |
| 6 | 0.294 | 6.30 | 1.00 |
| 7 | 0.199 | 6.15 | 1.22 |
| 8 | 0.090 | 6.05 | 1.44 |
| 9 | 0.030 | 5.96 | 1.66 |
| 10 | 0.007 | 5.90 | 1.88 |
| 11 | 0.002 | 5.84 | 2.10 |

Weighting $n\,m(n)$ with $p_n$ gives 37.78, equal to $\langle n^2\rangle$. The neighbour mean falls along the table, so grains with few sides have neighbours with more sides than grains with many sides do. The side average (6) is −0.207, and the covariance is −0.295.

The Lewis line reaches zero area at $n_0=$ 1.45. This lies below the smallest side number present, so all classes have positive area. A three-sided grain has a mean area of 8.50 × 10⁴ nm² in this model.